# Minimizing the BCS Product State: Occupations, Gap Equation and Zero-Temperature Gap: test program

```python
# Result under test: minimizing the reduced pairing Hamiltonian
#   H - mu N = sum xi n - V sum_{k,k'} b_k^dagger b_k'
# over product states prod_k (u_k + v_k b_k^dagger)|0> gives, for a large system,
#   v_k^2 = (1 - xi_k/E_k)/2,  E_k = sqrt(xi_k^2 + gap^2),
#   1 = (V/2) sum_k 1/E_k,     gap = omega_D / sinh(1/(N0 V)).
# xi: level energy from the chemical potential; b_k^dagger creates (k up, -k down);
# V: attraction inside |xi| < omega_D; N0: pair levels per energy; energies in meV.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

omega_D = 30.0
coupling = 0.25          # N0 V
n_levels = 600


def shell(n):
    """Equally spaced levels, their spacing, and V at fixed coupling."""
    spacing = 2 * omega_D / n
    return (np.arange(n) + 0.5) * spacing - omega_D, spacing, coupling * spacing


def minimize_angles(xi, V, seed=1, diagonal=False):
    """Minimize the energy above the normal state over u=cos, v=sin of all angles.
    diagonal=True keeps the k = k' contribution -V sum v^4, without subtracting
    the value it has in the normal state."""
    def energy_and_slope(theta):
        s, c = np.sin(theta), np.cos(theta)
        pair_sum = np.sum(s * c)
        kinetic = np.sum(2 * np.abs(xi) * np.where(xi > 0, s**2, c**2))
        value = kinetic - V * pair_sum**2
        slope = 2 * xi * np.sin(2 * theta) - 2 * V * pair_sum * np.cos(2 * theta)
        if diagonal:
            value -= V * np.sum(s**4)
            slope = slope - 4 * V * s**3 * c
        return value, slope
    start = np.random.default_rng(seed).uniform(0.3, 1.27, len(xi))
    best = minimize(energy_and_slope, start, jac=True, method="L-BFGS-B",
                    options=dict(maxiter=20000, maxfun=50000, ftol=1e-15, gtol=1e-9))
    assert np.max(np.abs(energy_and_slope(best.x)[1])) < 1e-4
    gap = abs(V * np.sum(np.sin(best.x) * np.cos(best.x)))
    return np.sin(best.x)**2, gap, best.fun


# --- Expectation value from fermion operators in the full Fock space ---
rng = np.random.default_rng(7)
n_pairs = 3
n_modes = 2 * n_pairs
lower, parity = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for m in range(n_modes):
        factor = parity if m < mode else (lower if m == mode else np.eye(2))
        result = np.kron(result, factor)
    return result


c_ops = [annihilator(m) for m in range(n_modes)]
b_dag = [c_ops[2 * k].T @ c_ops[2 * k + 1].T for k in range(n_pairs)]
xi_s, V_s = np.array([-1.1, 0.3, 0.9]), 0.7
angle = rng.uniform(0.2, 1.3, n_pairs)
u_s = np.cos(angle)
v_s = np.sin(angle) * np.exp(1j * rng.uniform(0, 2 * np.pi, n_pairs))
H_s = sum(xi_s[m // 2] * c_ops[m].T @ c_ops[m] for m in range(n_modes))
B_dag = sum(b_dag)
H_s = H_s - V_s * B_dag @ B_dag.T
vacuum = np.zeros(2**n_modes, complex)
vacuum[0] = 1.0


def product_energy(xi, u, v, V):
    return (2 * np.sum(xi * abs(v)**2) - V * abs(np.sum(u * v))**2
            - V * np.sum(abs(v)**4))


state = vacuum.copy()
for k in range(n_pairs):
    state = u_s[k] * state + v_s[k] * (b_dag[k] @ state)
fock_energy = np.vdot(state, H_s @ state).real
assert abs(np.vdot(state, state).real - 1) < 1e-12
assert abs(fock_energy - product_energy(xi_s, u_s, v_s, V_s)) < 1e-12

# One unpaired electron in level 0: contributes xi_0 and blocks the level.
blocked = c_ops[0].T @ vacuum
for k in range(1, n_pairs):
    blocked = u_s[k] * blocked + v_s[k] * (b_dag[k] @ blocked)
blocked_energy = np.vdot(blocked, H_s @ blocked).real
assert abs(blocked_energy - xi_s[0]
           - product_energy(xi_s[1:], u_s[1:], v_s[1:], V_s)) < 1e-12

# --- Direct minimization over all angles against the derived formulas ---
xi, spacing, V = shell(n_levels)
N0 = 1 / spacing
gap_formula = omega_D / np.sinh(1 / coupling)
occupation, gap_direct, energy_direct = minimize_angles(xi, V)
E_formula = np.sqrt(xi**2 + gap_formula**2)
v2_formula = 0.5 * (1 - xi / E_formula)
gap_sum = 0.5 * V * np.sum(1 / np.sqrt(xi**2 + gap_direct**2))
mean_number = 2 * np.sum(occupation)
assert np.max(np.abs(occupation - v2_formula)) < 1e-4
assert abs(gap_direct / gap_formula - 1) < 1e-4
assert abs(gap_sum - 1) < 1e-4
assert abs(mean_number - n_levels) < 1e-2
for seed in (2, 3):      # other random starts reach the same minimum
    assert abs(minimize_angles(xi, V, seed)[2] - energy_direct) < 1e-6


def reduced_function(D):
    return np.sum(np.abs(xi) - np.sqrt(xi**2 + D**2)) + D**2 / V


one_variable = minimize_scalar(reduced_function, bounds=(0.01, 20), method="bounded",
                               options=dict(xatol=1e-8))
assert abs(one_variable.fun - energy_direct) < 1e-6

# --- Energy gain: closed form against quadrature and the discrete minimum ---
# All these energies leave out the k = k' term -V sum v^4, which also changes the gain.
energy_formula = -2 * N0 * omega_D**2 / np.expm1(2 / coupling)
energy_quad = (2 * N0 * quad(lambda x: x - np.hypot(x, gap_formula), 0, omega_D,
                             epsabs=1e-12, limit=200)[0] + gap_formula**2 / V)
energy_weak = -0.5 * N0 * gap_formula**2
assert abs(energy_quad - energy_formula) < 1e-7
# The kink of |xi| makes the level sum differ from the integral by spacing/12.
assert abs(energy_direct - energy_formula - spacing / 12) < 1e-4
interaction_gain = -gap_direct**2 / V
kinetic_cost = np.sum(2 * xi * (occupation - (xi < 0)))
assert abs(kinetic_cost + interaction_gain - energy_direct) < 1e-6

# --- Continuum gap equation solved by quadrature for several couplings ---
table = []
for lam in (0.2, 0.25, 0.3, 0.5, 1.0):
    def mismatch(D):
        return lam * quad(lambda x: 1 / np.hypot(x, D), 0, omega_D, limit=200)[0] - 1
    root = brentq(mismatch, 0.05, 100, xtol=1e-12)
    exact = omega_D / np.sinh(1 / lam)
    weak = 2 * omega_D * np.exp(-1 / lam)
    assert abs(root / exact - 1) < 1e-7
    table.append((lam, root, exact, weak))
gap_weak = 2 * omega_D * np.exp(-1 / coupling)
weak_error = gap_formula / gap_weak - 1
assert abs(weak_error / np.exp(-2 / coupling) - 1) < 1e-2

# --- Finite-size claims: dropped k = k' term, and cost of an unpaired electron ---
size_rows = []
for n in (n_levels, 2 * n_levels):
    levels, step, strength = shell(n)
    _, gap_n, energy_n = minimize_angles(levels, strength)
    shift = minimize_angles(levels, strength, diagonal=True)[1] - gap_n
    k = n // 2           # first level above the chemical potential
    rest = minimize_angles(np.delete(levels, k), strength)[2]
    cost = levels[k] + rest - energy_n
    size_rows.append((n, shift, cost, np.hypot(levels[k], gap_formula)))
shift_ratio = size_rows[0][1] / size_rows[1][1]
cost_ratio = ((size_rows[0][2] - size_rows[0][3])
              / (size_rows[1][2] - size_rows[1][3]))
assert 1.8 < shift_ratio < 2.2
assert 1.8 < cost_ratio < 2.2

# --- Existence condition on either side of its threshold ---
# The level numbers hold for a chemical potential midway between two levels.
threshold_rows = []
for n in (14, 16):
    levels, step, strength = shell(n)
    criterion = 0.5 * strength * np.sum(1 / np.abs(levels))
    threshold_rows.append((n, criterion, minimize_angles(levels, strength)[1]))
assert threshold_rows[0][1] < 1 and threshold_rows[0][2] < 1e-3
assert threshold_rows[1][1] > 1 and threshold_rows[1][2] > 0.1

print(f"shell half-width omega_D = {omega_D:.1f} meV")
print(f"coupling N0 V = {coupling:.2f}")
print(f"pair levels = {n_levels}, spacing = {spacing:.3f} meV")
print(f"N0 = {N0:.2f} per meV, V = {V:.4f} meV")
print(f"Fock-space test energy = {fock_energy:.6f} (model units)")
print(f"sinh(1/(N0 V)) = {np.sinh(1 / coupling):.4f}")
print(f"gap, sinh formula = {gap_formula:.4f} meV")
print(f"gap, direct minimization = {gap_direct:.4f} meV")
print(f"gap, weak-coupling formula = {gap_weak:.4f} meV")
print(f"relative error of weak-coupling formula = {weak_error:.2e}")
print(f"(V/2) sum 1/E at the minimum = {gap_sum:.6f}")
print(f"mean electron number in shell = {mean_number:.3f}")
print("xi (meV), E (meV), v^2 direct, v^2 formula:")
for target in (-10.05, -3.05, -1.05, -0.05, 0.05, 1.05, 3.05, 10.05):
    i = int(np.argmin(np.abs(xi - target)))
    print(f"  {xi[i]:7.2f} {E_formula[i]:8.4f} {occupation[i]:.4f} {v2_formula[i]:.4f}")
print(f"kinetic cost = {kinetic_cost:.3f} meV")
print(f"interaction gain = {interaction_gain:.3f} meV")
print(f"energy change without k=k' term, direct = {energy_direct:.4f} meV")
print(f"energy change, continuum formula = {energy_formula:.4f} meV")
print(f"level-sum correction spacing/12 = {spacing / 12:.4f} meV")
print(f"energy change, -N0 gap^2/2 = {energy_weak:.4f} meV")
print("N0 V, gap by quadrature, sinh formula, weak formula (meV):")
for lam, root, exact, weak in table:
    print(f"  {lam:.2f} {root:.4f} {exact:.4f} {weak:.4f}")
print("levels, gap shift by k=k' term, unpaired cost, E_k (meV):")
for n, shift, cost, E_k in size_rows:
    print(f"  {n} {shift:.5f} {cost:.4f} {E_k:.4f}")
print(f"ratio of gap shifts = {shift_ratio:.3f}")
print(f"ratio of cost deviations = {cost_ratio:.3f}")
print("levels, (V/2) sum 1/|xi|, gap at minimum of W (meV):")
for n, criterion, gap_n in threshold_rows:
    print(f"  {n} {criterion:.4f} {gap_n:.4f}")
print("no test failed")
```

Printed output:

```
shell half-width omega_D = 30.0 meV
coupling N0 V = 0.25
pair levels = 600, spacing = 0.100 meV
N0 = 10.00 per meV, V = 0.0250 meV
Fock-space test energy = -0.848785 (model units)
sinh(1/(N0 V)) = 27.2899
gap, sinh formula = 1.0993 meV
gap, direct minimization = 1.0993 meV
gap, weak-coupling formula = 1.0989 meV
relative error of weak-coupling formula = 3.36e-04
(V/2) sum 1/E at the minimum = 1.000000
mean electron number in shell = 600.000
xi (meV), E (meV), v^2 direct, v^2 formula:
   -10.05  10.1099 0.9970 0.9970
    -3.05   3.2421 0.9704 0.9704
    -1.05   1.5202 0.8454 0.8454
    -0.05   1.1004 0.5227 0.5227
     0.05   1.1004 0.4773 0.4773
     1.05   1.5202 0.1546 0.1546
     3.05   3.2421 0.0296 0.0296
    10.05  10.1099 0.0030 0.0030
kinetic cost = 42.307 meV
interaction gain = -48.339 meV
energy change without k=k' term, direct = -6.0320 meV
energy change, continuum formula = -6.0404 meV
level-sum correction spacing/12 = 0.0083 meV
energy change, -N0 gap^2/2 = -6.0424 meV
N0 V, gap by quadrature, sinh formula, weak formula (meV):
  0.20 0.4043 0.4043 0.4043
  0.25 1.0993 1.0993 1.0989
  0.30 2.1432 2.1432 2.1404
  0.50 8.2716 8.2716 8.1201
  1.00 25.5275 25.5275 22.0728
levels, gap shift by k=k' term, unpaired cost, E_k (meV):
  600 -0.00941 1.0751 1.1004
  1200 -0.00469 1.0870 1.0996
ratio of gap shifts = 2.005
ratio of cost deviations = 2.013
levels, (V/2) sum 1/|xi|, gap at minimum of W (meV):
  14 0.9776 0.0000
  16 1.0109 0.3877
no test failed
```
